# Lowest-Harmonic Threefold Gamma Surface from Intrinsic-Fault and Atop-Stacking Energies

## The slip problem and its conventions

A basal dislocation in a silicon carbide power device can split into two partial dislocations with a ribbon of faulted crystal between them. The width of the ribbon can be estimated from elasticity and the fault energy alone, but a model of how slip is spread within the cores of the partials also needs the energy at displacements between the stackings. Suppose that calculations supply two energies beyond that of the perfect crystal: that of the intrinsic fault and that of the atop stacking, in which atoms facing each other across the slip plane lie on one vertical line. The question is how much of the slip energy these two numbers determine.

Cut the crystal between two close-packed layers, each a triangular lattice of constant $a$. Hold the lower half fixed and displace the upper half by the in-plane vector $\mathbf u=(x,y)$. The gamma surface $\gamma(\mathbf u)$ is the resulting energy per area, measured from perfect stacking, so $\gamma(0)=0$. Let $x$ lie along a shortest lattice vector and $y$ along the partial displacement that makes the intrinsic fault. With $b=a/\sqrt3$,

$$
\gamma(0,b)=\gamma_I,\qquad \gamma(0,-b)=\gamma_T ,
$$

where $I$ denotes the intrinsic fault and $T$ the atop stacking. Both energies must be defined alike: either both at fixed layer spacing, or both minimized over the spacing normal to the plane.

The cut must be one for which perfect and faulted stackings place the upper atoms over the two kinds of hollow in the layer below. This holds between close-packed layers of an fcc metal. In SiC it holds for the glide set, the cut between the two closely spaced atomic planes. It does not hold for the cut through the vertical bonds, where perfect stacking is itself atop.

## What symmetry leaves of the first harmonic

Displacing the upper half by a lattice vector restores the same structure, so

$$
\gamma(\mathbf u)=\sum_{\mathbf G}\Gamma_{\mathbf G}e^{i\mathbf G\cdot\mathbf u},\qquad
\Gamma_{-\mathbf G}=\Gamma_{\mathbf G}^* .
$$

The second relation holds because $\gamma$ is real. The shortest nonzero reciprocal vectors are $\pm\mathbf G_1,\pm\mathbf G_2,\pm\mathbf G_3$, with

$$
\mathbf G_1=G(0,1),\quad
\mathbf G_2=G\left(\tfrac{\sqrt3}{2},-\tfrac12\right),\quad
\mathbf G_3=G\left(-\tfrac{\sqrt3}{2},-\tfrac12\right),\quad
G=\frac{4\pi}{\sqrt3\,a}.
$$

Every layer of a close-packed polytype occupies one of three lateral positions, A, B or C. A rotation $R$ by $120^\circ$ about an A site maps the A lattice onto itself. It also maps the B and C lattices onto themselves, because it moves their sites by lattice vectors. Each undisplaced half crystal is therefore unchanged, while a displacement $\mathbf u$ becomes $R\mathbf u$. Hence $\gamma(R\mathbf u)=\gamma(\mathbf u)$ and $\Gamma_{R\mathbf G}=\Gamma_{\mathbf G}$. The three vectors $\mathbf G_i$ share one complex coefficient, and their negatives share its conjugate.

Write this coefficient as $(c-is)/2$, with $c$ and $s$ real. Adding the conjugate term gives

$$
\frac{c-is}{2}e^{i\theta}+\frac{c+is}{2}e^{-i\theta}=c\cos\theta+s\sin\theta .
$$

Keeping the constant and the first shell therefore leaves

$$
\gamma(\mathbf u)=c_0+c\sum_{i=1}^3\cos(\mathbf G_i\cdot\mathbf u)
+s\sum_{i=1}^3\sin(\mathbf G_i\cdot\mathbf u). \tag{1}
$$

The mirror $x\to-x$ leaves $\mathbf G_1$ alone and exchanges $\mathbf G_2$ and $\mathbf G_3$, so it adds no condition here. A twofold symmetry $\gamma(-\mathbf u)=\gamma(\mathbf u)$ would require $s=0$ and would make fault and atop energies equal. The sine part carries the difference between the two slip directions.

## Two energies fix the three coefficients

At $\mathbf u=0$ the cosine sum is 3 and the sine sum is zero. At $(0,b)$,

$$
\mathbf G_1\cdot\mathbf u=\frac{4\pi}{\sqrt3a}\frac{a}{\sqrt3}=\frac{4\pi}{3},\qquad
\mathbf G_2\cdot\mathbf u=\mathbf G_3\cdot\mathbf u=-\frac{2\pi}{3}.
$$

These phases are equal modulo $2\pi$. Their common cosine is $-1/2$ and their common sine is $-\sqrt3/2$. At $(0,-b)$ the sine changes sign. The three stacking energies give

$$
\begin{aligned}
0&=c_0+3c,\\
\gamma_I&=c_0-\tfrac32c-\tfrac{3\sqrt3}{2}s,\\
\gamma_T&=c_0-\tfrac32c+\tfrac{3\sqrt3}{2}s .
\end{aligned}
$$

Adding the last two equations gives $\gamma_I+\gamma_T=2c_0-3c$. The first gives $c_0=-3c$, so the right side is $-9c$. Subtracting the second equation from the third gives $\gamma_T-\gamma_I=3\sqrt3\,s$. Thus

$$
\boxed{c_0=\frac{\gamma_I+\gamma_T}{3},\qquad
c=-\frac{\gamma_I+\gamma_T}{9},\qquad
s=\frac{\gamma_T-\gamma_I}{3\sqrt3}.} \tag{2}
$$

Each coefficient follows by elimination with no freedom left, so the truncated surface is unique. The statement concerns the truncated surface; the true one may contain further harmonics.

For implementation, the gradient is

$$
\nabla\gamma=\sum_i\mathbf G_i\left[-c\sin(\mathbf G_i\cdot\mathbf u)+s\cos(\mathbf G_i\cdot\mathbf u)\right],
$$

and the restoring traction on the upper half is $-\nabla\gamma$. With energies in mJ/m² and lengths in nm, the traction comes out in MPa. On a plane whose local stacking is twinned, the fault lies at $(0,-b)$ in the same fixed axes, and $s$ must be replaced by $-s$. Inequivalent planes of a polytype can also have different $\gamma_I$, so each needs its own coefficients.

## Stability of the stackings

Differentiating equation (1) twice gives

$$
\partial_\alpha\partial_\beta\gamma=-\sum_iG_{i\alpha}G_{i\beta}
\left[c\cos(\mathbf G_i\cdot\mathbf u)+s\sin(\mathbf G_i\cdot\mathbf u)\right].
$$

At each of the three stackings the phases agree modulo $2\pi$, so the bracket is the same for all $i$ and equals $(\gamma-c_0)/3$. The components of the three vectors satisfy $\sum_iG_{i\alpha}G_{i\beta}=\tfrac32G^2\delta_{\alpha\beta}$. The curvature is therefore isotropic:

$$
k=\frac{G^2}{2}(c_0-\gamma).
$$

At perfect, faulted and atop stacking this becomes

$$
k_P=\frac{G^2}{6}(\gamma_I+\gamma_T),\quad
k_I=\frac{G^2}{6}(\gamma_T-2\gamma_I),\quad
k_T=\frac{G^2}{6}(\gamma_I-2\gamma_T).
$$

For $\gamma_T>0$, perfect and faulted stackings are both minima when

$$
-\gamma_T<\gamma_I<\tfrac12\gamma_T, \tag{3}
$$

and the atop stacking is then a maximum. A negative $\gamma_I$ is allowed; the reference stacking is then metastable rather than lowest. If two input energies violate (3) although the fault is known to be metastable, one harmonic cannot describe that plane.

## The barrier for a partial

On the line $x=0$ set $t=Gy/2$. The three phases are $2t,-t,-t$, and

$$
\gamma=c_0+c(\cos2t+2\cos t)+s(\sin2t-2\sin t).
$$

Differentiate, then use $\sin2t+\sin t=2\sin\frac{3t}{2}\cos\frac t2$ and $\cos2t-\cos t=-2\sin\frac{3t}{2}\sin\frac t2$:

$$
\begin{aligned}
\frac{d\gamma}{dt}&=-2c(\sin2t+\sin t)+2s(\cos2t-\cos t)\\
&=-4\sin\frac{3t}{2}\left[c\cos\frac t2+s\sin\frac t2\right].
\end{aligned}
$$

The first factor vanishes at the three stackings. The bracket vanishes at

$$
\tau\equiv\tan\frac t2=-\frac cs
=\frac{\gamma_I+\gamma_T}{\sqrt3(\gamma_T-\gamma_I)},\qquad
y_s=\frac{\sqrt3a}{\pi}\arctan\tau . \tag{4}
$$

Under condition (3), $c<0$, $s>0$ and $0<\tau<\sqrt3$, so this point lies between perfect stacking ($t=0$) and the fault ($t=2\pi/3$). The slope is positive before it and negative after it: the point is a maximum along the line.

For the energy there, substitute $\cos t=(1-\tau^2)/(1+\tau^2)$ and $\sin t=2\tau/(1+\tau^2)$. The two trigonometric combinations become

$$
\cos2t+2\cos t=\frac{3-6\tau^2-\tau^4}{(1+\tau^2)^2},\qquad
\sin2t-2\sin t=-\frac{8\tau^3}{(1+\tau^2)^2}.
$$

Since $c=-s\tau$, the sine contribution $-8s\tau^3/(1+\tau^2)^2$ equals $+8c\tau^2/(1+\tau^2)^2$. The sum is

$$
\gamma_{us}=c_0+c\,\frac{3+2\tau^2-\tau^4}{(1+\tau^2)^2}
=c_0+c\,\frac{3-\tau^2}{1+\tau^2},
$$

because $3+2\tau^2-\tau^4=(3-\tau^2)(1+\tau^2)$. With $c_0=-3c$ this is $-4c\tau^2/(1+\tau^2)$, and $\tau^2=c^2/s^2$ gives

$$
\gamma_{us}=-\frac{4c^3}{c^2+s^2}.
$$

Insert (2). The numerator is $4(\gamma_I+\gamma_T)^3/729$. The denominator is

$$
\frac{(\gamma_I+\gamma_T)^2+3(\gamma_T-\gamma_I)^2}{81}
=\frac{4(\gamma_I^2-\gamma_I\gamma_T+\gamma_T^2)}{81}.
$$

Therefore

$$
\boxed{\gamma_{us}=\frac{(\gamma_I+\gamma_T)^3}
{9(\gamma_I^2-\gamma_I\gamma_T+\gamma_T^2)}.} \tag{5}
$$

The transverse curvature shows that this is a saddle. Only $\mathbf G_2$ and $\mathbf G_3$ have $x$ components, so

$$
\partial_x^2\gamma=-\tfrac32G^2(c\cos t-s\sin t)
=-\tfrac32G^2c\,\frac{3-\tau^2}{1+\tau^2}>0,
$$

where $s=-c/\tau$ was used. The sign follows from $c<0$ and $\tau^2<3$.

Two limits show how (5) behaves. For $r=\gamma_I/\gamma_T\ll1$, $(1+r)^3/(1-r+r^2)=1+4r+O(r^2)$, hence

$$
\gamma_{us}\simeq\frac{\gamma_T+4\gamma_I}{9}.
$$

The barrier is then set almost entirely by the atop energy, and for $\gamma_I=0$ it lies midway along the partial displacement. At the other end, $\gamma_I\to\gamma_T/2$, equation (5) gives $\gamma_{us}\to\gamma_T/2=\gamma_I$. The saddle merges with the fault, and the barrier for return to perfect stacking disappears.

Slip by the full vector $(a,0)$ in a straight line has phases $0,\phi,-\phi$. The sines cancel and $\gamma=c_0+c(1+2\cos\phi)$. Its maximum, at $\phi=\pi$, is

$$
\gamma(a/2,0)=c_0-c=\tfrac49(\gamma_I+\gamma_T),
$$

four times the partial barrier when $\gamma_I=0$. Within this surface, slip in two partial steps avoids the higher ridge.

## The harmonic that stacking energies cannot see

The next reciprocal shell consists of $\mathbf K_1=\mathbf G_1-\mathbf G_2$, $\mathbf K_2=\mathbf G_2-\mathbf G_3$, $\mathbf K_3=\mathbf G_3-\mathbf G_1$ and their negatives. Threefold symmetry gives the $\mathbf K_i$ one coefficient. The mirror maps $\mathbf K_2$ to $-\mathbf K_2$, so that coefficient equals its own conjugate and no sine term survives. With the zero at perfect stacking retained, the addition is

$$
\Delta\gamma=c_2\sum_{i=1}^3[1-\cos(\mathbf K_i\cdot\mathbf u)]. \tag{6}
$$

At all three stackings the phases $\mathbf G_i\cdot\mathbf u$ agree modulo $2\pi$. Their differences are multiples of $2\pi$, and $\Delta\gamma=0$. Halfway to the fault the phases are $2\pi/3,-\pi/3,-\pi/3$; their differences are $\pi,0,-\pi$, and $\Delta\gamma=4c_2$. Perfect, fault and atop energies therefore contain no information about $c_2$, while the barrier responds to it strongly. Fixing it takes a further input that does depend on it, such as a separately calculated barrier.

Whether $c_2$ is small depends on how smoothly the halves interact and on whether their spacing relaxes. If the spacing is minimized at each displacement, it varies with the first harmonic, and the energy acquires products of first-shell waves. Such products contain the wave vector $\mathbf G_1-\mathbf G_2=\mathbf K_1$, so even a smooth interaction can then produce a second shell. To see the effect of smoothness alone, keep the spacing fixed. Consider rigid halves of two layers each, in fcc order with spacing $\sqrt{2/3}\,a$, whose atoms repel as $e^{-r^2/2\sigma^2}$. The in-plane transform of this interaction varies as $e^{-G^2\sigma^2/2}$. The second shell has squared length $3G^2$, so its amplitude relative to the first is $e^{-G^2\sigma^2}$ for neighbouring layers.

Direct lattice sums for $\sigma=0.6a$ give $\gamma_I/\gamma_T=0.124$. On a $12\times12$ grid over the cell they differ from (1) and (2) by at most $7\times10^{-9}$ of the atop energy. For $\sigma=0.2a$ the second-shell ratio is $e^{-2.11}=0.12$, and the direct barrier is only 0.39 of the value from (5). The second shell alone would lower it to about 0.05; the third shell, with vectors of length $2G$, restores part of it. Correct stacking energies do not guarantee a correct barrier.

## Example: basal glide in the 4H-SiC regime

Take $a=0.308$ nm, a rough fault energy $\gamma_I=15$ mJ/m², and a round atop energy $\gamma_T=6000$ mJ/m². The last value is chosen at the scale of broken covalent bonds; it is not a measured property. Both energies are taken as minimized over the layer spacing. At fixed spacing the atop energy would be far larger, because the two planes of the glide set are only about 0.06 nm apart and facing atoms would almost coincide. Equation (2) gives

$$
\begin{aligned}
c_0&=6015/3=2005\ \text{mJ/m}^2,\\
c&=-6015/9=-668\ \text{mJ/m}^2,\\
s&=5985/(3\sqrt3)=1152\ \text{mJ/m}^2 .
\end{aligned}
$$

The partial displacement is $b=0.308/\sqrt3=0.178$ nm. Equation (4) puts the saddle at $0.0893$ nm, or $0.502b$, and (5) gives $\gamma_{us}=673$ mJ/m² (0.67 J/m²). The straight full-slip ridge is $4(6015)/9=2673$ mJ/m², which is 3.97 times the barrier from perfect stacking to the saddle.

A resolved shear stress does work $\sigma_s b$ per area when a partial sweeps the plane. It balances the fault energy at

$$
\sigma_s=\gamma_I/b=15/0.1778=84\ \text{MPa}.
$$

This is an energy balance, without lattice friction or dislocation interactions.

With $G=23.56$ nm⁻¹, the curvature at perfect stacking is $k_P=G^2(6015)/6=5.56\times10^5$ mJ/m² per nm². Multiplying by a layer spacing of 0.252 nm, as if all shear of one bilayer occurred at this cut, gives 140 GPa. The basal shear stiffness of SiC is roughly 160 GPa, but the closeness is no support for the surface. The glide cut and the cut through the vertical bonds shear in series, and most of the shear occurs at the vertical bonds, which resist only by bending. The glide cut stretches three bonds and is much stiffer. A bulk modulus $B\approx225$ GPa and cubic lattice constant $a_c=0.436$ nm imply a bond constant $3Ba_c\approx290$ N/m; three bonds, each with $8/9$ of its squared length in the plane, give a lateral spring of $4/3$ of this, about 390 N/m per cell. The curvature $k_P$ corresponds to only 46 N/m per cell. The one-harmonic surface with this atop energy is therefore several times too soft for small slip at the glide cut.

### Covalent bonds and the barrier

A simple bond model shows the size of the risk. Let one triangular layer move over another, with each pair across the cut contributing the Morse energy $D[e^{-2\kappa(r-r_0)}-2e^{-\kappa(r-r_0)}]$. Here $r_0=a\sqrt{3/8}=0.189$ nm is the tetrahedral bond length. At each displacement the layer spacing is chosen on a fine grid to minimize the energy. With only two layers the fault energy is zero, so the one-harmonic ratio of barrier to atop energy would be $1/9=0.11$. The model instead gives 0.27, 0.33 and 0.38 for $\kappa=15$, 20 and 25 nm⁻¹. The scale $D$ cancels.

Bond counting explains the direction of the change. An upper atom has three near neighbours over a hollow, two at the bridge between hollows, and one at atop. For bonds of very short range the barrier would thus cost one bond and atop two, a ratio of $1/2$.

For $\kappa=20$ nm⁻¹ and the same atop energy, the barrier is about 2.0 J/m², three times the one-harmonic value. Matching it with (6) requires

$$
c_2=(1998-673)/4=331\ \text{mJ/m}^2,
$$

half of $|c|$. This is not a small correction. Nor does it cure the whole surface: (6) adds $\tfrac92G^2c_2$ to $k_P$, which multiplies the small-slip stiffness by about 2.5. A surface meant to reproduce both stiffness and barrier here needs more harmonics or a direct tabulation. With this atop energy and $\kappa=20$ nm⁻¹, the small-slip stiffness of the bond model is about six times the one-harmonic value, of the same order as the estimate above for the glide cut. The model has only two layers, no angular forces and a chosen energy scale. It shows how sensitive the barrier is to short-ranged bonding, but does not predict the barrier of SiC.

### Carriers and temperature

The intrinsic fault in 4H-SiC acts as a quantum well for electrons. Take a rough depth $e\Delta=0.2$ eV and relative permittivity 10. Let the well capture $n$ electrons per area from donors of density $N$, leaving a depleted width $n/(2N)$ on each side. Integrating the field energy over both sides gives

$$
U(n)=-ne\Delta+\frac{e^2n^3}{24\varepsilon N},\qquad
\frac{dU}{dn}=0\;\Rightarrow\; n=\sqrt{\frac{8\varepsilon N\Delta}{e}} .
$$

At this $n$ the field energy is one third of $ne\Delta$, so the gain is $\tfrac23ne\Delta$. For $N=10^{16}$ cm⁻³, $n=3.0\times10^{11}$ cm⁻² and the gain is 0.06 mJ/m², 0.4% of the fault energy. For $N=10^{19}$ cm⁻³, $n=9.4\times10^{12}$ cm⁻² and the gain is 2.0 mJ/m², or 13%. Subband kinetic energy and the offset of the Fermi level below the band edge are omitted; both reduce the gain. At $10^{16}$ cm⁻³ the offset is about 0.2 eV at room temperature, as large as the assumed well depth, so the gains are upper estimates, especially at light doping. Carrier injection under forward bias lies outside this equilibrium estimate.

Vibrations matter because the fault energy is small per cell: with cell area $\sqrt3a^2/2=0.0822$ nm², it is only 7.7 meV. If six classical modes per cell shift in frequency by 1% at 450 K, the free energy changes by $6k_BT\ln1.01$ per cell, or 4.5 mJ/m². The sign follows that of the shift. The 1% is an assumed sensitivity, not a calculated property of SiC. The classical formula gives only an order of magnitude here: optical vibration quanta in SiC are near 0.1 eV, above $k_BT=0.039$ eV. For quanta of 0.1 eV the same shift changes the free energy by 6.8 mJ/m², most of it zero-point energy, and the part that varies with temperature is much smaller.

### Reading the example against real material

The lattice constant and the small fault energy are typical of 4H-SiC; the atop energy is a model choice. A smooth interaction across the cut is a doubtful assumption for real SiC. In the bond model, with its relaxed spacing, the barrier is about 2.4 to 3.4 times the one-harmonic value for the decay constants tried, but the model lacks angular forces and was not fitted to SiC, so the factor is not a correction to apply to SiC. Doping and vibrations instead affect the small fault energy: by at most about 13% at $10^{19}$ cm⁻³ for the assumed well depth of 0.2 eV (the estimate grows as $\Delta^{3/2}$), and by roughly 30% in the classical estimate for the assumed mode shift. For this covalent plane, equations (1) and (2) serve as an interpolation through the three stackings, and (5) should not be used as a predicted barrier without a separate calculation of the saddle.
